# Nondegenerate Mobility from the Equilibrium Velocity Correlation: a numerical check

```python
"""
Result under test: nondegenerate mobility = (e/kT) * integral of <vx(t) vx(0)>,
with equilibrium initial states and field-free collision dynamics.

Symbols: k wavevector, E energy, v velocity, W collision rate, L generator of
conditional averages, F field, kT thermal energy, f equilibrium occupation.
The periodic-band test uses dimensionless units. The WSe2 hole model uses
nm, eV and ps; its material parameters are rough, round model inputs.
Mobility conversion: 1 nm^2/(V ps) = 0.01 cm^2/(V s).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import expm
from scipy.optimize import fsolve


def correlation_integral(generator, weight, velocity, dt, steps):
    propagator = expm(generator * dt)
    evolved = velocity.copy()
    values = []
    for _ in range(steps + 1):
        values.append(np.sum(weight * velocity * evolved))
        evolved = propagator @ evolved
    return simpson(np.array(values), dx=dt)


# General test: a periodic band with no inversion symmetry.
points = 61
dk = 2 * np.pi / points
grid = -np.pi + dk * np.arange(points)
beta = 2.0
band = 1 - np.cos(grid) + 0.3 * np.sin(2 * grid)
band_velocity = np.sin(grid) + 0.6 * np.cos(2 * grid)
difference = grid[:, None] - grid[None, :]
kernel = (0.5 + 0.3 * np.cos(difference)
          + 0.1 * np.cos(grid[:, None] + grid[None, :]))
rates = kernel * np.exp(-beta * (band[None, :] - band[:, None]) / 2) * dk
generator = rates - np.diag(rates.sum(axis=1))
index = np.arange(points)
offset = index[:, None] - index[None, :]
derivative = np.zeros((points, points))
off_diagonal = offset != 0
derivative[off_diagonal] = (
    0.5 * (-1.0) ** np.abs(offset[off_diagonal])
    / np.sin(dk * offset[off_diagonal] / 2))


def classical_drift(field):
    matrix = generator.T - field * derivative
    matrix[-1] = 1.0
    right = np.zeros(points)
    right[-1] = 1.0
    return band_velocity @ np.linalg.solve(matrix, right)


small_field = 1e-3
band_direct = (classical_drift(small_field)
               - classical_drift(-small_field)) / (2 * small_field)
maxwell = np.exp(-beta * band)
maxwell /= maxwell.sum()
band_kubo = beta * correlation_integral(
    generator, maxwell, band_velocity, 0.02, 800)
assert abs(band_direct / band_kubo - 1) < 2e-4

# The same band with exclusion tests the degenerate extension.
fermi = 1 / (np.exp(beta * (band - 1.0)) + 1)
empty = 1 - fermi


def exclusion_drift(field):
    def residual(occupation):
        result = ((occupation @ rates) * (1 - occupation)
                  - occupation * (rates @ (1 - occupation))
                  - field * (derivative @ occupation))
        result[-1] = occupation.sum() - fermi.sum()
        return result
    solution = fsolve(residual, fermi, xtol=1e-12)
    assert np.max(np.abs(residual(solution))) < 1e-8
    return band_velocity @ solution / solution.sum()


exclusion_direct = (exclusion_drift(small_field)
                    - exclusion_drift(-small_field)) / (2 * small_field)
blocked_rates = rates * empty[None, :] / empty[:, None]
blocked_generator = blocked_rates - np.diag(blocked_rates.sum(axis=1))
exclusion_kubo = beta * correlation_integral(
    blocked_generator, fermi * empty / fermi.sum(),
    band_velocity, 0.01, 1600)
assert abs(exclusion_direct / exclusion_kubo - 1) < 5e-4

# Rough model inputs for holes in suspended monolayer WSe2.
temperature = 300.0
mass_ratio = 0.4
phonon = 0.030
polar_rate = 50.0
polar_length = 4.5
deformation = 3.0
sheet_mass = 6.0e-6
sound_speed = 3000.0
hole_density = 0.01
impurity_density = 0.001

mass = mass_ratio * const.m_e
hbar = const.hbar / const.e * 1e12
hbar2_over_mass = const.hbar**2 / (mass * const.e) * 1e18
coulomb = const.e / (2 * const.epsilon_0) * 1e9
boltzmann = const.k / const.e
kT = boltzmann * temperature


def acoustic_rate(temp):
    return (mass * (deformation * const.e)**2 * const.k * temp
            / (const.hbar**3 * sheet_mass * sound_speed**2) * 1e-12)


def bose(temp):
    return 1 / np.expm1(phonon / (boltzmann * temp))


def ladder(temp, holes=0.0, screening=0.0, impurities=0.0):
    """Return generator, equilibrium weight, speed and phonon out-rate."""
    thermal = boltzmann * temp
    nodes, node_weights = np.polynomial.legendre.leggauss(40)
    s = (nodes + 1) / 2
    energy_weight = phonon * s * node_weights
    energy = phonon * s[:, None]**2 + phonon * np.arange(30)
    wave = np.sqrt(2 * energy / hbar2_over_mass)
    speed = hbar2_over_mass * wave / hbar
    if holes == 0:
        occupation = np.exp(-energy / thermal)
        vacancy = np.ones_like(energy)
        norm = thermal
    else:
        state_density = thermal / (np.pi * hbar2_over_mass)
        fugacity = np.expm1(holes / state_density)
        occupation = 1 / (np.exp(energy / thermal) / fugacity + 1)
        vacancy = 1 - occupation
        norm = thermal * holes / state_density
    weight = occupation * vacancy * energy_weight[:, None] / norm

    angle_nodes, angle_weights = np.polynomial.legendre.leggauss(100)
    angle = np.pi * (angle_nodes + 1) / 2
    angle_weights = angle_weights / 2
    cosine = np.cos(angle)
    lower, upper = wave[:, :-1, None], wave[:, 1:, None]
    transfer = np.sqrt(lower**2 + upper**2 - 2 * lower * upper * cosine)
    form = (transfer / (transfer * (1 + polar_length * transfer)
                        + screening))**2
    total = form @ angle_weights
    forward = (form * cosine) @ angle_weights
    up = polar_rate * bose(temp) * vacancy[:, 1:] / vacancy[:, :-1]
    down = (polar_rate * (bose(temp) + 1)
            * vacancy[:, :-1] / vacancy[:, 1:])
    out_rate = np.full_like(energy, acoustic_rate(temp))
    out_rate[:, :-1] += up * total
    out_rate[:, 1:] += down * total
    loss = out_rate.copy()
    if impurities:
        elastic_q = 2 * wave[:, :, None] * np.sin(angle / 2)
        potential = coulomb / (
            elastic_q * (1 + polar_length * elastic_q) + screening)
        loss += (impurities / (hbar2_over_mass * hbar)
                 * ((potential**2 * (1 - cosine)) @ angle_weights))
    levels = energy.shape[1]
    matrix = np.zeros((len(s), levels, levels))
    level = np.arange(levels)
    matrix[:, level, level] = -loss
    matrix[:, level[:-1], level[1:]] = up * forward
    matrix[:, level[1:], level[:-1]] = down * forward
    return matrix, weight, speed, out_rate


def ladder_mobility(temp, **options):
    matrix, weight, speed, _ = ladder(temp, **options)
    response = np.linalg.solve(-matrix, speed[:, :, None])[:, :, 0]
    area = np.sum(weight * speed * response) / 2
    return 0.01 * area / (boltzmann * temp)


matrix, weight, speed, out_rate = ladder(temperature)
dt = 0.005
propagators = np.array([expm(block * dt) for block in matrix])
evolved = speed[:, :, None].copy()
correlation = []
for _ in range(601):
    correlation.append(np.sum(weight * speed * evolved[:, :, 0]) / 2)
    evolved = propagators @ evolved
correlation = np.array(correlation)
area = simpson(correlation, dx=dt)
mobility = 0.01 * area / kT
variance = const.k * temperature / mass * 1e-6
assert abs(correlation[0] / variance - 1) < 1e-6
assert abs(mobility / ladder_mobility(temperature) - 1) < 2e-5
correlation_time = area / correlation[0]
drude_mobility = const.e * correlation_time * 1e-12 / mass * 1e4
assert abs(drude_mobility / mobility - 1) < 1e-6
changed = (matrix @ speed[:, :, None])[:, :, 0]
initial_rate = -np.sum(weight * speed * changed) / 2 / correlation[0]
assert correlation_time > 1 / initial_rate
out_only = 0.01 * np.sum(weight * speed**2 / out_rate) / (2 * kT)

# Random flights: a constant event rate includes rejected collisions.
rng = np.random.default_rng(271828)
acoustic = acoustic_rate(temperature)
phonon_number = bose(temperature)
event_rate = acoustic + polar_rate * (2 * phonon_number + 1)


def collide(kx, ky):
    draw = rng.random(len(kx)) * event_rate
    elastic = draw < acoustic
    absorb = draw < acoustic + polar_rate * phonon_number
    energy_change = np.where(elastic, 0.0,
                             np.where(absorb, phonon, -phonon))
    new_square = kx**2 + ky**2 + 2 * energy_change / hbar2_over_mass
    new_k = np.sqrt(np.maximum(new_square, 0))
    angle = 2 * np.pi * rng.random(len(kx))
    new_x, new_y = new_k * np.cos(angle), new_k * np.sin(angle)
    transfer = np.sqrt((new_x - kx)**2 + (new_y - ky)**2)
    chance = 1 / (1 + polar_length * transfer)**2
    accept = elastic | ((new_square > 0)
                        & (rng.random(len(kx)) < chance))
    return np.where(accept, new_x, kx), np.where(accept, new_y, ky)


def equilibrium_waves(count):
    width = np.sqrt(kT / hbar2_over_mass)
    return rng.normal(0, width, count), rng.normal(0, width, count)


velocity_factor = hbar2_over_mass / hbar
kx, ky = equilibrium_waves(160000)
start_x, start_y = kx.copy(), ky.copy()
sum_x, sum_y = np.zeros_like(kx), np.zeros_like(ky)
for _ in range(160):
    sum_x += kx
    sum_y += ky
    kx, ky = collide(kx, ky)
samples = (0.01 * velocity_factor**2
           * (start_x * sum_x + start_y * sum_y) / (2 * event_rate * kT))
flight_mobility = samples.mean()
flight_error = samples.std(ddof=1) / np.sqrt(len(samples))
energy_ratio = np.mean(hbar2_over_mass * (kx**2 + ky**2) / 2) / kT
# Four standard errors plus 0.2 percent for the finite flight duration.
assert abs(flight_mobility - mobility) < 4 * flight_error + 0.002 * mobility
assert flight_error < 0.02 * mobility
assert abs(energy_ratio - 1) < 0.012


def field_flights(field_mv_cm, count):
    field = 0.1 * field_mv_cm
    kx, ky = equilibrium_waves(count)
    total_velocity = np.zeros(count)
    total_energy = 0.0
    # The averages cover about 2.5 to 5.4 ps after the field is switched on.
    # At the high field the carriers are still heating then, so its drift
    # and energy depend on this window and are not steady-state values.
    burn, samples_count = 250, 300
    for event in range(burn + samples_count):
        kx = kx + field / hbar * rng.exponential(1 / event_rate, count)
        if event >= burn:
            total_velocity += velocity_factor * kx
            total_energy += np.mean(hbar2_over_mass * (kx**2 + ky**2) / 2)
        kx, ky = collide(kx, ky)
    values = 0.01 * total_velocity / samples_count / field
    return (values.mean(), values.std(ddof=1) / np.sqrt(count),
            total_energy / samples_count)


low_field, high_field = 0.002, 0.02
low_mobility, low_error, low_energy = field_flights(low_field, 60000)
high_mobility, high_error, high_energy = field_flights(high_field, 25000)
# The four percent allowance covers physical heating at the finite field.
assert abs(low_mobility - mobility) < 3 * low_error + 0.04 * mobility

# Estimates of neglected effects at the stated hole density.
# Screening uses its static long-wavelength value at every wavevector.
# The impurity rate is a Born estimate, far outside its range here: phase
# shifts of the same potential give a mobility of about 564 to 593 cm2/Vs,
# depending on the sign of the impurity charge.
state_density = kT / (np.pi * hbar2_over_mass)
edge_occupation = -np.expm1(-hole_density / state_density)
screening = coulomb * state_density / kT * edge_occupation
exclusion_mobility = ladder_mobility(temperature, holes=hole_density)
screened_mobility = ladder_mobility(temperature, screening=screening)
impurity_mobility = ladder_mobility(
    temperature, screening=screening, impurities=impurity_density)
hot_temperature = 400.0
hot_mobility = ladder_mobility(hot_temperature)
back_q = 2 * np.sqrt(2 * kT / hbar2_over_mass)
acoustic_energy = hbar * sound_speed * 1e-3 * back_q
broadening = hbar / correlation_time

print("PERIODIC BAND, dimensionless")
print(f"mobility from finite field: {band_direct:.6f}")
print(f"mobility from correlation: {band_kubo:.6f}")
print(f"with exclusion, finite field: {exclusion_direct:.6f}")
print(f"with exclusion, correlation: {exclusion_kubo:.6f}")
print("WSe2 HOLE MODEL, rough inputs")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {kT:.5f} eV")
print(f"effective mass: {mass_ratio:.2f} electron masses")
print(f"optical phonon energy: {phonon:.3f} eV")
print(f"polar rate prefactor: {polar_rate:.1f} 1/ps")
print(f"polar screening length: {polar_length:.1f} nm")
print(f"acoustic deformation potential: {deformation:.1f} eV")
print(f"sheet mass density: {sheet_mass:.1e} kg/m2")
print(f"sound speed: {sound_speed:.0f} m/s")
print(f"phonon occupation: {phonon_number:.4f}")
print(f"acoustic scattering rate: {acoustic:.3f} 1/ps")
print(f"equal-time velocity correlation: {correlation[0]:.1f} nm2/ps2")
for time in (0.05, 0.10, 0.20, 0.40):
    value = correlation[round(time / dt)] / correlation[0]
    print(f"normalised correlation at {time:.2f} ps: {value:.4f}")
print(f"correlation area: {area:.2f} nm2/ps")
print(f"correlation time: {correlation_time:.4f} ps")
print(f"inverse initial decay rate: {1 / initial_rate:.4f} ps")
print(f"mobility from correlation: {mobility:.1f} cm2/Vs")
print(f"mobility without scattering-in: {out_only:.1f} cm2/Vs")
print(f"random-flight correlation mobility: {flight_mobility:.1f} cm2/Vs")
print(f"its standard error: {flight_error:.1f} cm2/Vs")
print(f"final mean energy / kT: {energy_ratio:.4f}")
print("FIELD-DRIVEN RANDOM FLIGHTS")
print(f"low field: {low_field:.3f} MV/cm")
print(f"low-field mobility: {low_mobility:.1f} cm2/Vs")
print(f"its standard error: {low_error:.1f} cm2/Vs")
print(f"low-field mean energy: {low_energy:.5f} eV")
print(f"high field: {high_field:.3f} MV/cm")
print(f"high-field drift/field (not steady): {high_mobility:.1f} cm2/Vs")
print(f"its standard error: {high_error:.1f} cm2/Vs")
print(f"high-field mean energy (still rising): {high_energy:.5f} eV")
print("NEGLECTED EFFECTS, estimates")
print(f"hole density: {hole_density * 1e14:.1e} 1/cm2")
print(f"band-edge occupation: {edge_occupation:.4f}")
print(f"mobility with exclusion only: {exclusion_mobility:.1f} cm2/Vs")
print(f"static screening wavevector: {screening:.3f} 1/nm")
print(f"mobility with screening only: {screened_mobility:.1f} cm2/Vs")
print(f"charged impurity density: {impurity_density * 1e14:.1e} 1/cm2")
print(f"with screening and impurities (Born, not valid here): {impurity_mobility:.1f} cm2/Vs")
print(f"mobility at {hot_temperature:.0f} K: {hot_mobility:.1f} cm2/Vs")
print(f"acoustic backscatter energy / kT: {acoustic_energy / kT:.4f}")
print(f"hbar / (correlation time * kT): {broadening / kT:.4f}")
print("every check passed")
```

Output:

```
PERIODIC BAND, dimensionless
mobility from finite field: 0.443291
mobility from correlation: 0.443291
with exclusion, finite field: 0.223011
with exclusion, correlation: 0.223011
WSe2 HOLE MODEL, rough inputs
temperature: 300 K
thermal energy: 0.02585 eV
effective mass: 0.40 electron masses
optical phonon energy: 0.030 eV
polar rate prefactor: 50.0 1/ps
polar screening length: 4.5 nm
acoustic deformation potential: 3.0 eV
sheet mass density: 6.0e-06 kg/m2
sound speed: 3000 m/s
phonon occupation: 0.4563
acoustic scattering rate: 5.505 1/ps
equal-time velocity correlation: 11367.3 nm2/ps2
normalised correlation at 0.05 ps: 0.6757
normalised correlation at 0.10 ps: 0.4596
normalised correlation at 0.20 ps: 0.2163
normalised correlation at 0.40 ps: 0.0503
correlation area: 1493.37 nm2/ps
correlation time: 0.1314 ps
inverse initial decay rate: 0.1263 ps
mobility from correlation: 577.7 cm2/Vs
mobility without scattering-in: 461.6 cm2/Vs
random-flight correlation mobility: 569.0 cm2/Vs
its standard error: 5.8 cm2/Vs
final mean energy / kT: 1.0008
FIELD-DRIVEN RANDOM FLIGHTS
low field: 0.002 MV/cm
low-field mobility: 568.0 cm2/Vs
its standard error: 6.4 cm2/Vs
low-field mean energy: 0.02753 eV
high field: 0.020 MV/cm
high-field drift/field (not steady): 760.4 cm2/Vs
its standard error: 6.7 cm2/Vs
high-field mean energy (still rising): 0.94449 eV
NEGLECTED EFFECTS, estimates
hole density: 1.0e+12 1/cm2
band-edge occupation: 0.2067
mobility with exclusion only: 577.9 cm2/Vs
static screening wavevector: 3.124 1/nm
mobility with screening only: 697.7 cm2/Vs
charged impurity density: 1.0e+11 1/cm2
with screening and impurities (Born, not valid here): 314.0 cm2/Vs
mobility at 400 K: 439.5 cm2/Vs
acoustic backscatter energy / kT: 0.0796
hbar / (correlation time * kT): 0.1938
every check passed
```
